# Metal Exhaustion in Diffusion-Limited Silicide Growth During a Temperature Ramp: a program that tests the result

```python
"""Metal-exhaustion temperature in diffusion-limited silicidation on a ramp.

Result under test:
  k T_f = E / (2 W(z)),  z = sqrt(K0 E / (k beta)) / (2 r h)
h: initial metal thickness (nm); r: silicide thickness per metal thickness
beta: ramp rate (K/s); E: activation energy (eV); k: Boltzmann constant (eV/K)
K0: prefactor (nm^2/s) of K in d(x^2)/dt = K0 exp(-E/kT), x = silicide
thickness; W: principal Lambert function; u = E/(k T_f).
The leading Arrhenius integral behind the result is compared with quadrature,
and the result with integration of the metal-consumption equation.
"""
import math
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

k = Boltzmann / elementary_charge
# Rough round parameters in the regime of nickel forming Ni2Si.
E, K0, r = 1.5, 1.0e14, 1.5
h, beta, T_start = 50.0, 1.0, 300.0


def leading_temperature(thickness, rate):
    z = math.sqrt(K0 * E / (k * rate)) / (2 * r * thickness)
    return E / (2 * k * lambertw(z).real)


def arrhenius_integral(T_low, T_high):
    """Integral of exp(-E/kT) dT by quadrature, scaled at the upper end."""
    top = E / (k * T_high)
    value = quad(lambda T: math.exp(top - E / (k * T)), T_low, T_high,
                 epsabs=0, epsrel=1e-10, limit=300)[0]
    return value * math.exp(-top)


def integral_temperature(area, rate):
    """Temperature at which the integral of K dt reaches area (nm^2)."""
    def mismatch(T):
        return math.log(K0 * arrhenius_integral(T_start, T) / (rate * area))
    return brentq(mismatch, T_start + 20, 1500, xtol=1e-9)


def consumption_temperature(thickness, rate, x_initial=0.0,
                            x_interface=0.0, second_share=0.0):
    """Integrate consumed metal thickness against temperature."""
    def slope(T, consumed):
        barrier = (x_initial + x_interface
                   + (1 - second_share) * r * consumed[0])
        return [K0 * math.exp(-E / (k * T)) / (2 * r * rate * barrier)]

    def exhausted(T, consumed):
        return consumed[0] - thickness
    exhausted.terminal = True
    run = solve_ivp(slope, (T_start, 1500), [0.0], method="DOP853",
                    events=exhausted, rtol=1e-9, atol=1e-11, max_step=5.0)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


def moving_boundary_growth(s, cells=40):
    """Return half of d(x^2)/d(integral of D dt) from the diffusion equation.

    The metal excess is s at the metal side and 0 at the silicon side.
    Position is scaled by x, and time by x^2/D.
    """
    dz = 1.0 / cells
    z = np.linspace(0, 1, cells + 1)

    def growth(c):
        return (4 * c[-2] - c[-3] - 3 * c[-1]) / (2 * dz)

    def change(time, inner):
        c = np.concatenate(([s], inner, [0.0]))
        curvature = (c[2:] - 2 * c[1:-1] + c[:-2]) / dz**2
        gradient = (c[2:] - c[:-2]) / (2 * dz)
        return curvature + z[1:-1] * growth(c) * gradient
    run = solve_ivp(change, (0, 5), s * (1 - z[1:-1]), method="BDF",
                    rtol=1e-8, atol=1e-13)
    assert run.success
    return growth(np.concatenate(([s], run.y[:, -1], [0.0])))


# Quasi-steady diffusion: K = 2 D s, with relative error near s/3.
s = 0.01
growth_ratio = moving_boundary_growth(s) / s
assert abs(growth_ratio - (1 - s / 3)) < 0.02 * s

# Main case: closed formula, quadrature root, and consumption equation.
x_final = r * h
area = x_final**2
T_lead = leading_temperature(h, beta)
u = E / (k * T_lead)
T_full = integral_temperature(area, beta)
seed = 1e-4 * x_final  # removes the 1/x singularity at the start
T_ode = consumption_temperature(h, beta, x_initial=seed)
assert abs(T_ode - integral_temperature(area + 2 * seed * x_final, beta)) < 2e-3
assert abs(T_ode - T_full) < 0.02
T_balance = brentq(lambda T: math.log(K0 * k * T**2 / (E * beta * area))
                   - E / (k * T), 350, 1500, xtol=1e-10)
assert abs(T_balance - T_lead) < 1e-6

# Proven bounds on the full integral divided by its leading term.
for test_u in (5.0, 15.0, u, 50.0):
    T = E / (k * test_u)
    ratio = arrhenius_integral(1.0, T) / (k * T**2 / E * math.exp(-test_u))
    assert test_u / (test_u + 2) < ratio < test_u / (test_u + 1)
ratio_main = (arrhenius_integral(1.0, T_lead)
              / (k * T_lead**2 / E * math.exp(-u)))
start_share = arrhenius_integral(1.0, T_start) / arrhenius_integral(1.0, T_full)
assert start_share < 1e-8
error_estimate = 2 * T_lead / (u * (u + 2))
assert T_full > T_lead
assert abs((T_full - T_lead) / error_estimate - 1) < 0.15

# Sensitivities from the full integral by central differences.
step = 0.01
sens_rate = (integral_temperature(area, beta * math.exp(step))
             - integral_temperature(area, beta * math.exp(-step))) / (2 * step)
sens_thick = (integral_temperature((x_final * math.exp(step))**2, beta)
              - integral_temperature((x_final * math.exp(-step))**2, beta)
              ) / (2 * step)
sens_formula = T_lead / (u + 2)
assert abs(sens_rate / sens_formula - 1) < 0.02
assert abs(sens_thick / (2 * sens_formula) - 1) < 0.02

# Doubling h equals quadrupling beta, unless the interface resists.
T_double = consumption_temperature(2 * h, beta, x_initial=2 * seed)
T_quadruple = consumption_temperature(h, 4 * beta, x_initial=seed)
assert abs(T_double - T_quadruple) < 2e-3
x_interface = 5.0
scaling_gap = (consumption_temperature(h, 4 * beta, x_interface=x_interface)
               - consumption_temperature(2 * h, beta, x_interface=x_interface))
assert scaling_gap > 0.5

# Thickness and ramp-rate table, and activation energy from its straight line.
table = []
for thickness in (25.0, 50.0, 100.0):
    for rate in (0.1, 1.0, 10.0):
        table.append((thickness, rate, leading_temperature(thickness, rate),
                      integral_temperature((r * thickness)**2, rate)))
data = np.array(table)
line_y = np.log(data[:, 1] * data[:, 0]**2 / data[:, 3]**2)
E_line = -np.polyfit(1 / (k * data[:, 3]), line_y, 1)[0]
assert abs(E_line / E - 1) < 0.006
assert np.all(data[:, 3] > data[:, 2])

# Neglected effects, with assumed sizes.
second_share, x_initial = 0.2, 2.0
T_half = integral_temperature(2 * area, beta)
assert abs((T_half - T_full) / (sens_formula * math.log(2)) - 1) < 0.06
T_second = consumption_temperature(h, beta, x_initial=seed,
                                   second_share=second_share)
T_interface = consumption_temperature(h, beta, x_interface=x_interface)
T_initial = consumption_temperature(h, beta, x_initial=x_initial)
for T_found, new_area in (
        (T_second, (1 - second_share) * area + 2 * seed * x_final),
        (T_interface, area + 2 * x_interface * x_final),
        (T_initial, area + 2 * x_initial * x_final)):
    assert abs(T_found - integral_temperature(new_area, beta)) < 2e-3
# Rough thermal data for the upper bound on self-heating.
nickel_density, heat_per_formula = 91.0, 1.4  # atoms/nm^3, eV per Ni2Si
wafer_mm, heat_capacity = 0.7, 2.0            # mm, J/(cm^3 K)
heat_area = (nickel_density * h / 2 * heat_per_formula
             * elementary_charge * 1e18)      # J/m^2
self_heating = heat_area / (wafer_mm * 1e-3 * heat_capacity * 1e6)

print(f"activation energy E = {E:.2f} eV")
print(f"growth prefactor K0 = {K0:.1e} nm^2/s")
print(f"silicide per metal thickness r = {r:.2f}")
print(f"metal thickness h = {h:.1f} nm")
print(f"ramp rate beta = {beta:.1f} K/s")
print(f"start temperature = {T_start:.0f} K")
print(f"Boltzmann constant = {k:.6e} eV/K")
print(f"final silicide thickness = {x_final:.1f} nm")
print(f"Lambda = {K0 * E / (k * beta * area):.4e}")
print(f"Lambert argument = {math.sqrt(K0 * E / (k * beta * area)) / 2:.4e}")
print(f"Lambert value W = {u / 2:.4f}")
print(f"u = E/(k T_f) = {u:.3f}")
print(f"T_f, leading formula = {T_lead:.2f} K")
print(f"k T_f, leading formula = {k * T_lead:.5f} eV")
print(f"T_f, full integral = {T_full:.2f} K")
print(f"T_f, consumption equation = {T_ode:.2f} K")
print(f"full minus leading T_f = {T_full - T_lead:.2f} K")
print(f"estimate of that difference = {error_estimate:.2f} K")
print(f"full/leading integral at leading T_f = {ratio_main:.5f}")
print(f"lower, upper bounds = {u / (u + 2):.5f}, {u / (u + 1):.5f}")
print(f"integral share below start temperature = {start_share:.1e}")
print(f"test metal excess s = {s:.3f}")
print(f"moving-boundary/quasi-steady growth = {growth_ratio:.5f}")
print(f"dT_f/dln(beta), formula = {sens_formula:.2f} K")
print(f"dT_f/dln(beta), full integral = {sens_rate:.2f} K")
print(f"dT_f/dln(h), formula = {2 * sens_formula:.2f} K")
print(f"dT_f/dln(h), full integral = {sens_thick:.2f} K")
print(f"T_f, doubled h = {T_double:.2f} K")
print(f"T_f, quadrupled beta = {T_quadruple:.2f} K")
print(f"gap of these two with interface term = {scaling_gap:.2f} K")
for thickness, rate, lead, full in table:
    print(f"h {thickness:.0f} nm, beta {rate:.1f} K/s: "
          f"leading {lead:.1f} K, full {full:.1f} K")
print(f"E from straight-line plot = {E_line:.4f} eV")
print(f"shift, rate constant halved = {T_half - T_full:+.2f} K")
print(f"shift, metal share {second_share:.1f} in NiSi, K unchanged = "
      f"{T_second - T_full:+.2f} K")
print(f"shift, interface term {x_interface:.0f} nm = "
      f"{T_interface - T_full:+.2f} K")
print(f"shift, initial silicide {x_initial:.0f} nm = "
      f"{T_initial - T_full:+.2f} K")
print(f"rough nickel density = {nickel_density:.0f} atoms/nm^3")
print(f"rough reaction heat = {heat_per_formula:.1f} eV per Ni2Si")
print(f"wafer thickness = {wafer_mm:.1f} mm")
print(f"rough wafer heat capacity = {heat_capacity:.1f} J/(cm^3 K)")
print(f"reaction heat per area = {heat_area:.0f} J/m^2")
print(f"upper bound on self-heating = {self_heating:.2f} K")
print("all tests passed")
```

Output:

```
activation energy E = 1.50 eV
growth prefactor K0 = 1.0e+14 nm^2/s
silicide per metal thickness r = 1.50
metal thickness h = 50.0 nm
ramp rate beta = 1.0 K/s
start temperature = 300 K
Boltzmann constant = 8.617333e-05 eV/K
final silicide thickness = 75.0 nm
Lambda = 3.0945e+14
Lambert argument = 8.7956e+06
Lambert value W = 13.3949
u = E/(k T_f) = 26.790
T_f, leading formula = 649.75 K
k T_f, leading formula = 0.05599 eV
T_f, full integral = 651.34 K
T_f, consumption equation = 651.34 K
full minus leading T_f = 1.58 K
estimate of that difference = 1.68 K
full/leading integral at leading T_f = 0.93265
lower, upper bounds = 0.93053, 0.96402
integral share below start temperature = 5.6e-15
test metal excess s = 0.010
moving-boundary/quasi-steady growth = 0.99668
dT_f/dln(beta), formula = 22.57 K
dT_f/dln(beta), full integral = 22.73 K
dT_f/dln(h), formula = 45.14 K
dT_f/dln(h), full integral = 45.45 K
T_f, doubled h = 684.39 K
T_f, quadrupled beta = 684.39 K
gap of these two with interface term = 1.53 K
h 25 nm, beta 0.1 K/s: leading 575.7 K, full 576.8 K
h 25 nm, beta 1.0 K/s: leading 619.9 K, full 621.2 K
h 25 nm, beta 10.0 K/s: leading 671.1 K, full 672.8 K
h 50 nm, beta 0.1 K/s: leading 601.5 K, full 602.8 K
h 50 nm, beta 1.0 K/s: leading 649.8 K, full 651.3 K
h 50 nm, beta 10.0 K/s: leading 706.1 K, full 708.1 K
h 100 nm, beta 0.1 K/s: leading 629.7 K, full 631.1 K
h 100 nm, beta 1.0 K/s: leading 682.6 K, full 684.4 K
h 100 nm, beta 10.0 K/s: leading 744.7 K, full 747.1 K
E from straight-line plot = 1.4963 eV
shift, rate constant halved = +16.13 K
shift, metal share 0.2 in NiSi, K unchanged = -5.03 K
shift, interface term 5 nm = +2.86 K
shift, initial silicide 2 nm = +1.18 K
rough nickel density = 91 atoms/nm^3
rough reaction heat = 1.4 eV per Ni2Si
wafer thickness = 0.7 mm
rough wafer heat capacity = 2.0 J/(cm^3 K)
reaction heat per area = 510 J/m^2
upper bound on self-heating = 0.36 K
all tests passed
```
